# Safeguarded Newton solution of the undoped double-gate film equation

## Result

In a one-dimensional model with Boltzmann electrons and no holes, an undoped film with two identical gates obeys the equation

$$F(\beta)\equiv\ln\beta-\ln\cos\beta+2r\beta\tan\beta=u,\qquad 0<\beta<\frac{\pi}{2}, \tag{1}$$

where $r>0$ is fixed by the layers and $u$ is a scaled gate voltage. It has one root for every real $u$. A safe way to find it is to solve for $z=\ln\tan\beta$ instead of $\beta$:

$$G(z)=z+\ln\frac{\beta}{\sin\beta}+2r\beta e^z=u,\qquad \beta=\arctan e^z. \tag{2}$$

With $a=u-\ln(\pi/2)$, the root lies between

$$z_-=a-\ln(1+\pi r e^a),\qquad
z_+=\begin{cases}u,&u\le0,\\ \min\{u,\max[0,\ln(2u/\pi r)]\},&u>0.\end{cases} \tag{3}$$

Newton steps confined to this bracket, with bisection in reserve, converge from either end. The slope satisfies $G'\ge1$, so the residual bounds the error in $z$.

## From Poisson's equation to the gate equation

The film occupies $-t_s/2\le x\le t_s/2$ and has permittivity $\varepsilon_s$. Each oxide has thickness $t_{ox}$, permittivity $\varepsilon_{ox}$ and no charge. Holes and dopants are dropped, electrons follow Boltzmann statistics, and their quasi-Fermi potential $V$ is constant across the film. With $v_t=kT/q$, $q>0$ and $n=n_ie^{(\psi-V)/v_t}$, the charge density is $-qn$ and

$$\psi''=\frac{qn_i}{\varepsilon_s}e^{(\psi-V)/v_t}. \tag{4}$$

By symmetry $\psi'(0)=0$. Write $\psi_0=\psi(0)$. Multiplying (4) by $\psi'$ and integrating from the centre gives

$$(\psi')^2=\frac{2qn_iv_t}{\varepsilon_s}e^{(\psi_0-V)/v_t}\left[e^{(\psi-\psi_0)/v_t}-1\right].$$

Set $y=e^{-(\psi-\psi_0)/(2v_t)}$. Then $\psi'=-2v_ty'/y$, and the bracket is $y^{-2}-1$. Multiplication by $y^2/(4v_t^2)$ gives

$$(y')^2=k^2(1-y^2),\qquad k^2=\frac{qn_i}{2\varepsilon_sv_t}e^{(\psi_0-V)/v_t}.$$

The solution with $y(0)=1$ that also satisfies (4) is $y=\cos kx$. Indeed $\psi=\psi_0-2v_t\ln\cos kx$ has $\psi''=2v_tk^2/\cos^2kx$, which is the right side of (4). The constant $y=1$ is excluded because it would make $\psi''=0$.

Define $\beta=kt_s/2$. The potential is finite up to the surface when $\beta<\pi/2$. Solving the definition of $k$ for $\psi_0$ gives

$$\psi_0=V+2v_t(c+\ln\beta),\qquad
c=\ln\left[\frac{2}{t_s}\sqrt{\frac{2\varepsilon_sv_t}{qn_i}}\right], \tag{5}$$

so the surface potential and surface slope are

$$\psi_s=V+2v_t(c+\ln\beta-\ln\cos\beta),\qquad
\psi'(t_s/2)=\frac{4v_t}{t_s}\beta\tan\beta. \tag{6}$$

Let $\Delta\phi$ be the gate work-function offset in volts. Continuity of displacement reads $\varepsilon_{ox}(V_g-\Delta\phi-\psi_s)/t_{ox}=\varepsilon_s\psi'(t_s/2)$. With $r=\varepsilon_st_{ox}/(\varepsilon_{ox}t_s)$, the oxide drop is therefore $4v_tr\beta\tan\beta$. Adding it to $\psi_s$, subtracting $V$ and dividing by $2v_t$ gives (1), with

$$u=\frac{V_g-\Delta\phi-V}{2v_t}-c. \tag{7}$$

Gauss's law over both faces gives $qN=2\varepsilon_s\psi'(t_s/2)$, so the electron number per area is

$$N=\frac{8\varepsilon_sv_t}{qt_s}\beta\tan\beta. \tag{8}$$

## Uniqueness and the change of variable

As $\beta\to0$, $F\to-\infty$; as $\beta\to\pi/2$, $F\to+\infty$. In between,

$$F'(\beta)=\frac1\beta+\tan\beta+2r(\tan\beta+\beta\sec^2\beta)>0.$$

Continuity supplies a root and strict growth forbids a second.

Equation (2) follows from $\ln\beta-\ln\cos\beta=\ln\tan\beta+\ln(\beta/\sin\beta)$. The new logarithm is small: concavity of the sine gives $2\beta/\pi\le\sin\beta\le\beta$, hence $0\le\ln(\beta/\sin\beta)\le\ln(\pi/2)$.

For the slope, $d\beta/dz=e^z/(1+e^{2z})=\sin\beta\cos\beta$. The second term of $G$ then contributes

$$\sin\beta\cos\beta\left(\frac1\beta-\cot\beta\right)=\cos\beta\left(\frac{\sin\beta}{\beta}-\cos\beta\right),$$

and the third contributes $2r(e^z\sin\beta\cos\beta+\beta e^z)=2r(\sin^2\beta+\beta\tan\beta)$. Thus

$$G'=1+\cos\beta\left(\frac{\sin\beta}{\beta}-\cos\beta\right)+2r(\beta\tan\beta+\sin^2\beta). \tag{9}$$

Since $\tan\beta$ has slope $\sec^2\beta\ge1$, $\tan\beta\ge\beta$, so $\sin\beta/\beta\ge\cos\beta$. Every addition to 1 in (9) is nonnegative. The mean-value theorem then gives, in exact arithmetic,

$$|z-z_*|\le|G(z)-u|. \tag{10}$$

## Derivation of the bracket

**Upper end.** Because $G(z)>z$, the root obeys $z_*<u$. This suffices for $u\le0$. For large positive $u$ it would permit $e^u$ to overflow, so a second bound is needed. If $z_*>0$, then $\beta>\pi/4$ and the first two terms of $G$ are positive. Hence

$$u>2r\beta e^{z_*}>\frac{\pi r}{2}e^{z_*},$$

or $z_*<\ln(2u/\pi r)$. If $z_*\le0$, zero is already an upper bound. Together these give $z_+$.

**Lower end.** The bounds $\beta/\sin\beta\le\pi/2$ and $\beta<\pi/2$ give

$$G(z)\le H(z)=z+\ln(\pi/2)+\pi re^z.$$

Let $H(z_H)=u$. Then $G(z_H)\le u$, so $z_H\le z_*$. Put $w=a-z_H$. The equation for $z_H$ becomes $we^w=X$, with $X=\pi re^a$ and $w>0$. From $1-e^{-w}\le w$ follows $e^w-1\le we^w=X$, so $w\le\ln(1+X)$. Therefore $z_H\ge a-\ln(1+X)=z_-$.

The exponential in $z_-$ must not be formed directly. With $p=a+\ln(\pi r)$, use

$$\ln(1+e^p)=\max(p,0)+\ln\left(1+e^{-|p|}\right).$$

The bracket widens only logarithmically with $r$ or $u$, so it is short unless one of them is very large. When the logarithm sets $z_+$, its width is $\ln(2u)+\ln[1+e^{-a}/(\pi r)]$, which tends to $\ln(2u)$ as $u$ grows at fixed $r$.

## Algorithm

```
input u, r > 0; tau = 1e-13
compute z_low, z_high from (3)
z = z_high; previous = infinity
repeat, up to a fixed limit:
    t = exp(z); beta = atan(t); h = hypot(1,t)
    cosine = 1/h; sine = t/h
    ratio = beta/sine, or 1 if t = 0
    G = z + log(ratio) + 2*r*beta*t
    slope = 1 + cosine*(1/ratio - cosine)
              + 2*r*(beta*t + sine^2)
    R = G - u
    if abs(R) <= tau*(1+abs(u)): return z
    if R > 0: z_high = z; else: z_low = z
    trial = z - R/slope
    if z_low <= trial <= z_high
       and abs(R) <= previous/2: z = trial
    else: z = (z_low+z_high)/2
    previous = abs(R)
report failure
```

Convergence in exact arithmetic has two cases. If bisection occurs infinitely often, the bracket width is halved infinitely often and its ends close on the root. If it occurs finitely often, every later step is a Newton step, which required the current residual to be at most half its predecessor. The residual then falls geometrically to zero, and by (10) so does the error. Near the root, accepted Newton steps converge quadratically because $G$ is smooth and $G'$ does not vanish.

The scaled stopping rule allows for rounding when the large terms of $G$ add up to a large $|u|$. At extreme $r$, from about $r\sim10^{30}$ upward when $0\le u\le3$, large terms cancel instead and the rule may never be met in double precision; a test on the bracket width is then needed as well. Where the rule is met, it does not spoil the root. Put $S=2r\beta\tan\beta$. At the root $|u|\le|z|+\ln(\pi/2)+S$, while $G'\ge1+S$. To first order the permitted error is

$$|\delta z|\lesssim\tau\frac{1+|u|}{G'}\le\tau[1+|z|+\ln(\pi/2)].$$

The charge inherits this accuracy, since

$$\frac{d\ln N}{dz}=1+\frac{\sin\beta\cos\beta}{\beta}\le2. \tag{11}$$

A circuit model also needs the derivative with respect to gate voltage. At fixed $V$, $dz/dV_g=1/(2v_tG')$, and hence

$$\frac{dN}{dV_g}=\frac{N}{2v_tG'}\left(1+\frac{\sin\beta\cos\beta}{\beta}\right). \tag{12}$$

No differencing of two iterative solutions is required.

## The two limits

**Weak inversion.** For $\beta\to0$, (1) becomes $\ln\beta=u$ to leading order. Equation (8) then gives

$$N\simeq\frac{8\varepsilon_sv_t}{qt_s}e^{2u}=n_it_s\exp\left(\frac{V_g-\Delta\phi-V}{v_t}\right),$$

because $e^{-2c}=qn_it_s^2/(8\varepsilon_sv_t)$. The potential is flat and the whole thickness contributes.

**Strong inversion.** Put $\delta=\pi/2-\beta$. Since $\tan\beta=\cot\delta\simeq1/\delta$,

$$u\simeq\ln\frac{\pi}{2\delta}+\frac{\pi r}{\delta}-2r.$$

At fixed $r$ and very large $u$, $\delta\simeq\pi r/u$: the approach to half-pi is slow, and most added gate voltage falls across the oxide. By (5) the centre potential approaches $V+2v_t[c+\ln(\pi/2)]$, as the surface electrons screen the centre. If instead $r\to0$ at fixed large $u$, then $\delta\simeq(\pi/2)e^{-u}$, and the approach is exponential.

Storing $\beta$ costs digits whenever $\delta$ is tiny. This happens at large enough $u$ for any fixed $r$, and at much smaller $u$ when $r$ is small. A rounding error $\Delta\beta$ changes the tangent by the relative amount $\Delta\beta/(\sin\beta\cos\beta)\simeq\Delta\beta/\delta$. For $r=10^{-12}$ and 21 values of $u$ from 100 to 300, recovering the tangent from a double-precision $\beta$ produced relative errors up to $7.1\times10^{-3}$. Keeping $z$ avoids this loss, and $\delta=\arctan e^{-z}$ is available without subtraction.

## A silicon film at 1 V

Take a long silicon fin with (100) side faces, $t_s=10$ nm, $t_{ox}=1.5$ nm of SiO$_2$, relative permittivities 11.7 and 3.9, $n_i=10^{10}$ cm$^{-3}$, and $T=300$ K. The gates are midgap, with $\Delta\phi=V=0$. Then

$$r=\frac{11.7\times1.5}{3.9\times10}=0.45,\qquad
u=\frac{1}{2(0.025852)}-9.3556=9.985.$$

The bracket is $-0.3463<z<2.6480$. Starting at its upper end, the residuals are 12.14, 2.770, 0.2643, $3.076\times10^{-3}$, $4.288\times10^{-7}$ and $8.9\times10^{-15}$. Dividing the fourth by the square of the third gives 0.044; the next such ratio is 0.045. This near-constancy is the quadratic regime.

At the root $z=1.8175$, $\beta=1.4098$ and $\beta\tan\beta=8.679$. The terms of (2) add to

$$1.8175+0.3564+0.9(8.679)=9.985.$$

The prefactor in (8) is $1.337\times10^{12}$ cm$^{-2}$, so $N=1.161\times10^{13}$ cm$^{-2}$, or $1.161\times10^{17}$ m$^{-2}$. The surface potential is 0.596 V, leaving 0.404 V across each oxide, a field of 2.69 MV/cm. The centre is at 0.501 V, close to its limiting value of 0.507 V.

Equation (9) gives $G'=9.775$, and (12) gives $dN/dV_g=2.55\times10^{13}$ cm$^{-2}$/V. This is 89% of the two-oxide limit $2\varepsilon_{ox}/(qt_{ox})=2.87\times10^{13}$ cm$^{-2}$/V; the surface potential still takes part of each voltage increment.

Here $\delta=0.161$, so storing $\beta$ would cost no important digits. The practical hazard is the Newton step. Applied directly to (1) from $\beta=1$, it lands at 2.131, beyond $\pi/2$, where the cosine is negative and its real logarithm does not exist.

## Cost, stability and failure modes

Each evaluation needs one exponential, one arctangent, one logarithm and a square root. The film needed at most six evaluations at the five voltages 0.2, 0.4, 0.6, 0.8 and 1.0 V. Bisection alone would need about 42 halvings to reduce the 1 V bracket to a width of $10^{-12}$.

A wider test combined $u=-10^4,-50,-3,0,0.5,5,20,200,10^6$ with $r=10^{-12},10^{-3},0.45,30,10^6$. In all 45 cases, 60-digit evaluation of (1) confirmed the bracket and enclosed the computed root within $\pm10^{-12}(1+|z|)$. Starts from the upper end used at most 18 evaluations and no bisections. Starts from the lower end used at most 11, with 63 bisections in total, so the upper start is not the faster choice in every case.

A slow descent from above can be understood at large $r$. When $\beta$ is small but $S\simeq2re^{2z}$ dominates $G$, its slope is about $2S$, and a Newton step lowers $z$ by about one half. A root several units below $z_+$ then needs many steps.

The main numerical failures are these:

- **Unbounded exponential.** For $u=10^6$ and $r=0.45$, an unrestricted Newton step from $z_-$ asks for $z=5.6\times10^5$, whose exponential overflows. The bracket prevents this as long as $2u/(\pi r)$ is itself representable.
- **Reliance on the tangent to overflow.** The tangent of the double-precision number nearest $\pi/2$ is finite, $1.63\times10^{16}$. An overflow flag is therefore no guard against a bad $\beta$.
- **Underflow.** At very negative $z$, $e^z$ becomes zero. The branch setting $\beta/\sin\beta=1$ keeps $G$ correct, but $N$ may return as zero. If its logarithm is needed, use $\ln(\beta\tan\beta)\simeq2z$.
- **Zero oxide thickness.** At $r=0$, (3) contains $\ln0$. That case needs separate treatment, with the bracket $a\le z\le u$.

## How far the physical model can be trusted

A finite-volume solution of (4) on 801 nodes, which does not use $\beta$, agreed with (8) to $1.1\times10^{-5}$ relative to the formula at all five voltages. This tests the solution of the stated model, not the model's assumptions.

Of the two corrections to the electron density computed here at 1 V, quantum confinement and Fermi-Dirac statistics, confinement matters more. A self-consistent Schrödinger-Poisson calculation, with effective masses 0.916 and 0.19 electron masses and hard walls at the oxides, gives $9.20\times10^{12}$ cm$^{-2}$ at 1 V, 21% below the Boltzmann result. At 0.2 V it gives 0.596 of the classical charge. Since $N\propto e^{V_g/v_t}$ there, this equals a gate shift of $25.85\ln(1/0.596)=13$ mV. The calculation still omits penetration into the oxide, nonparabolic bands and many-electron corrections. Penetration alone, estimated for a barrier near 3 eV and an oxide mass of 0.4 to 0.5, changes the 21% to about 19% and the 0.596 to about 0.65.

Boltzmann statistics also fail at the surface, where the predicted density, $1.03\times10^{20}$ cm$^{-3}$, exceeds the effective density of states, $2.74\times10^{19}$ cm$^{-3}$. Yet classical Fermi-Dirac statistics lower $N$ by 2.9%. The reason is electrostatic: $N=2\varepsilon_{ox}(V_g-\psi_s)/(qt_{ox})$ in this example, so that change requires a surface-potential rise of only 12 mV.

A WKB estimate with a 3.1 eV barrier and an oxide mass of 0.4 electron masses gives a gate current of order 2 A/cm$^2$ per gate at 1 V. It assigns all electrons the escape rate of the lowest subband and is an order-of-magnitude estimate. The tunnelling exponent, about 16, scales as the square root of the oxide mass, so a mass of 0.5 would lower the current about sevenfold. A fully ionized dopant density of $10^{15}$ cm$^{-3}$ changes the oxide drop by 0.035 mV at fixed electron charge; the potential inside the film changes by a comparably small amount. The hole-to-electron ratio is $1.9\times10^{-7}$ at 0.2 V, and it reaches one at zero gate voltage. There (4) misstates the net charge, but both carrier charges are too small to bend the potential, so (8) still gives the electron number. With holes in equilibrium, the electron number departs from (8) by $4\times10^{-5}$ at $-0.2$ V, by 9% at $-0.4$ V and by a factor of 3.6 at $-0.5$ V, as holes accumulate.

At 358 K, with the gap and gate offset held fixed, $n_i$ rises 44-fold. The charge at 0.2 V rises by a factor of 12.4, less than $n_i$ because $e^{V_g/v_t}$ falls; at 1 V it rises by 1.4%. The real silicon gap shrinks by about 15 meV over this range, which raises the $n_i$ factor to about 57 and, at zero gate offset, the 0.2 V factor to about 16. Short gates break the one-dimensional assumption itself, and their effect is not sized here. The numerical output gives the remaining bias points.

## Table of computed values

```
film 10.0 nm, oxide 1.5 nm, T 300 K
relative permittivities: film 11.7, oxide 3.9
n_i = 1.00e+10 cm^-3; vt = 25.852 mV
r = 0.4500; c = 9.35564 (dimensionless)
Vg/V      u          z       beta/rad  pi/2-beta  N/cm^-2   evals
0.2   -5.48747  -5.487489   0.004138   1.566658 2.2900e+07 2
0.4   -1.61930  -1.657528   0.188350   1.382446 4.8009e+10 4
0.6    2.24888   0.513439   1.031529   0.539267 2.3050e+12 6
0.8    6.11705   1.332492   1.312854   0.257942 6.6546e+12 6
1.0    9.98522   1.817501   1.409771   0.161025 1.1606e+13 6
bracket in z at 1.0 V: -0.346273 to 2.648031
iteration at 1.0 V: index, z, residual (dimensionless)
0 2.648031036234 1.214e+01
1 2.070061857555 2.770e+00
2 1.844223000411 2.643e-01
3 1.817815286629 3.076e-03
4 1.817500696997 4.288e-07
5 1.817500653126 8.882e-15
surface, centre potential at 1.0 V: 0.59613, 0.50148 V
unprotected beta step from 1 rad: 2.13148 rad
tan of stored pi/2: 1.6331e+16
largest relative tan error from stored beta: 7.11e-03
unbounded z step at u=1e6: 5.582e+05
wide-range cases: 45
most evaluations, high/low start: 18, 11
total bisections, high/low start: 0, 63
largest relative N difference from grid: 1.12e-05
oxide field at 1.0 V: 2.692 MV/cm
surface density, Nc: 1.034e+20, 2.738e+19 cm^-3
N at 1.0 V, Fermi-Dirac: 1.1271e+13 cm^-2
N at 1.0 V, Schroedinger-Poisson: 9.1998e+12 cm^-2
changes from Boltzmann: -2.89, -20.73 percent
quantum/classical N at 0.2 V: 0.5960
silicon masses l,t: 0.916, 0.19 electron masses
oxide barrier 3.1 eV, mass 0.4 electron masses
WKB gate current, each gate: 1.9e+00 A/cm^2
hole/electron ratio at 0.2 V: 1.91e-07
doping 1.0e+15 cm^-3: gate shift 0.0348 mV
at 358 K: n_i 4.358e+11 cm^-3, using gap 1.12 eV
hot/300 K N ratio at 0.2, 1.0 V: 12.439, 1.0137
```
